Equal conductance and capacitance-derivative peaks in single-time-constant MOS inversion, part 2

A MOS capacitor on p-type silicon is biased in inversion. Its admittance Y = G_m + jωC_m, for time dependence exp(jωt), gives two curves, G_m/ω and D = −dC_m/d ln ω. All capacitances and conductances are per unit area. For one relaxation time τ, the complex capacitance C* = Y/(jω) is

C* = C_HF + ΔC/(1+jωτ),   (1)

with ΔC = C_LF−C_HF, the low- minus high-frequency capacitance. It follows that

D = (2/ΔC)(G_m/ω)²,   (8)

max(G_m/ω) = ΔC/2,

max D = (2/ΔC)(ΔC/2)² = ΔC/2,

ω_m = 1/τ.   (9)

With s = ln(ωτ), G_m/ω = (ΔC/2) sech s. The upper half-height points are ωτ = 2+√3 for G_m/ω and √2+1 for D. A central difference with points at ±δ in ln ω lowers the peak of D by a fraction δ²/3. In passive networks without a dc path to the gate, a spread of τ makes the G_m/ω peak the higher one, while the area ratio stays π/2.

The circuit has oxide, depletion and inversion capacitances C_ox, C_D and C_I, and minority-supply conductance G. C_HF = C_oxC_D/(C_ox+C_D), and

ΔC/τ = G[C_ox/(C_ox+C_D)]².   (5)

With h = ΔC/2 and z = (C_ox+C_D)/C_I,

h = C_ox²/[2(C_ox+C_D)(1+z)],

ω_m = G(1+z)/(C_ox+C_D).   (13)

The strong-inversion limit is z → 0.

G = G_gr+G_d combines midgap generation and bulk diffusion:

G_gr = qn_i/(τ_gE_i),   (15)

G_d = qμ_nn_0/L_n.   (16)

Here q is the elementary charge, n_i the intrinsic density, τ_g the carrier lifetime, μ_n the electron mobility, N_A the acceptor density, n_0 = n_i²/N_A, L_n = (μ_nV_Tτ_g)^(1/2) and V_T = k_BT/q. E_i is the field at the intrinsic plane, where the electron and hole densities n and p both equal n_i.

### A TiN-gated silicon capacitor

The example has a TiN gate, 20 nm of SiO₂ and p-type silicon with N_A = 10¹⁷ cm⁻³, at 400 K. The oxide field is 1 MV/cm. Rough values are n_i = 5×10¹² cm⁻³, μ_n = 450 cm²/Vs and a hole mobility of 200 cm²/Vs; the lifetime is set to 0.1 µs and taken as independent of field. Relative permittivities are 11.7 for silicon and 3.9 for the oxide. A metal gate is used because it has no semiconductor depletion layer to add another bias-dependent capacitance.

The surface potential is 0.834 V. Adding the 2 V oxide drop puts the gate 2.83 V above flat band. The capacitances are

C_ox = 172.7 nF/cm²,

C_D = 101.9 nF/cm²,

C_I = 3840 nF/cm².

The field at the intrinsic plane is 0.0974 MV/cm. Equations (15) and (16) give

G = 82.2 + 14.5 = 96.7 µS/cm².

In the strong-inversion limit,

h = 172.7²/[2(172.7+101.9)] ≈ 54.3 nF/cm²,

ω_m = (96.7×10⁻⁶)/(274.5×10⁻⁹) ≈ 352 rad/s.

The corresponding frequency is 56.1 Hz. The finite inversion capacitance gives z = 274.5/3840 = 0.0715. Therefore

h = 54.3/1.0715 = 50.7 nF/cm²,

f_m = 56.1×1.0715 = 60.1 Hz.

Even at this bias, the ideal strong-inversion formula overestimates the circuit height by 7%. The equality of the two peaks is unaffected.

### Comparison with spatial transport

The admittance was also calculated without assuming G, C_D or C_I. The linearized Poisson equation was solved together with electron and hole continuity on a spatial grid 60 µm deep, ending at an ohmic contact. The currents were driven by gradients of the two quasi-Fermi potentials. The inputs above were retained, with constant mobilities, Boltzmann carriers and steady trap occupancy. The result is a reference within this transport model, not a measurement.

The peak of G_m/ω was 49.864 nF/cm² at 58.39 Hz. The peak of D was 49.857 nF/cm² at the same frequency to the digits given. The derivative used δ = 0.02, for which the bias δ²/3 is 1.3×10⁻⁴. This accounts for the difference in height at the printed precision. On finer grids the height of G_m/ω falls by about 0.001 nF/cm², to 49.863, so the last digit of the heights depends on the mesh.

The low- and high-frequency capacitances were 165.41 and 65.69 nF/cm². Half their difference is 49.86 nF/cm², as equation (9) requires. At 0.3, 0.7, 2 and 4 times the peak frequency, the square law for D held within a test tolerance of 0.3%. At the predicted upper half-height frequencies, the two curves had fractions 0.5000 and 0.5001 of their respective maxima.

The transport height is 1.6% below the finite-C_I circuit value. The low-frequency capacitances agree, so the discrepancy comes from the high-frequency one: the circuit gives 172.7×101.9/274.5 = 64.1 nF/cm², against 65.7 from transport. The transport frequency is 2.8% below the circuit value. These differences measure the approximations for the elements, not a failure of the single-relaxation theorem.

### Extracting parameters from data

1. Remove known instrumental parasitics, divide Y by the gate area, and form G_m/ω and D.
2. Compare the two heights before assigning a time constant. Allow for the derivative bias and for measurement uncertainty.
3. If they agree, use τ = 1/ω_m and ΔC = 2h. Compare 2h with C_LF−C_HF where both plateaus are accessible.
4. With an independent value of C_ox, estimate the supply conductance from

G = 2ω_mh/(1−C_HF/C_ox)².   (17)

Equation (17) follows from ΔC/τ = G[C_ox/(C_ox+C_D)]², because C_ox/(C_ox+C_D) = 1−C_HF/C_ox. It does not require C_I. With the transport values ω_m = 366.9 rad/s, h = 49.86 nF/cm² and C_HF = 65.69 nF/cm², it gives

G = 2(366.9)(49.86×10⁻⁹)/(0.6196)² ≈ 95.3 µS/cm².

This is 1.4% below the sum of (15) and (16). Both are slightly low: solving the electron quasi-Fermi equation through the depletion region and bulk of the same model gives 98.2 µS/cm². Equation (17) is about 3% below that value because it uses the surface-potential shift, 0.620 of the gate voltage at high frequency. The voltage that drives the supply is the electron quasi-Fermi shift, which is 0.610 of the gate voltage because the inversion layer has a finite thickness.

Equality identifies a single relaxation, not its physical origin. Any other process described by equation (1) has the same property. Assignment to minority carriers needs further evidence, such as a bias in strong inversion and a temperature dependence consistent with their supply.

### Leakage and series resistance

A leakage conductance G_L that runs from the gate directly to the bulk contact, in parallel with the whole capacitor, adds G_L/ω to the conductance curve and leaves C_m unchanged. Let η = G_L/(ω_mh) be small. Near the peak, the sum divided by h is

1 − s²/2 + η(1−s).

Its maximum lies at s = −η, and its height is 1+η to first order. The conductance peak therefore rises and moves down in frequency, while the peak of D stays in place. In the example circuit, G_L = 0.19 µS/cm² raises the conductance peak by 1%. Leakage can thus imitate a spread of time constants; a measured dc conductance at the same bias helps to separate them.

Leakage through the oxide into the inversion layer acts differently, because its current must also pass through the supply conductance G. It changes C_m as well as G_m. In the example circuit, the same 0.19 µS/cm² placed between the gate and the inversion layer raises the conductance peak by about 0.4% and lowers the peak of D by about 0.6%.

A small series resistance R_s, in Ω cm², changes the admittance to Y−R_sY². Hence

G_m′ = G_m + R_s(ω²C_m²−G_m²),

C_m′ = C_m − 2R_sG_mC_m.

At the unperturbed peak, G_m = ω_mh, C_m = C_HF+h, dG_m/ds = ω_mh and dC_m/ds = −h. The changes in the two curves are

Δ(G_m/ω) = R_sω_m[(C_HF+h)²−h²],

ΔD = 2R_sω_mhC_HF.

Each original curve is stationary there, so a small peak shift does not alter its height to first order. Subtraction leaves a mismatch R_sω_mC_HF². For R_s = 1 Ω cm² the mismatch relative to h is 0.003% in this circuit. It grows in proportion to R_sω_m while the expansion remains valid.

### Relation to a real capacitor

The parameters describe a heated test capacitor, not a scaled transistor: a 20 nm oxide is thick for a modern logic gate. A lifetime of 0.1 µs is short for good device silicon. At 10 µs, with the other inputs fixed, G_gr falls by a factor of 100 and G_d by a factor of 10, and the circuit peak moves to about 1.4 Hz without changing height. At 300 K, a rough n_i of 10¹⁰ cm⁻³ puts the strong-inversion-limit peak, at G/(C_ox+C_D), near 0.08 Hz if lifetime, mobility, C_ox and C_D are held at their example values. Heating makes this measurement more practical. Real devices can also break the assumption of uniform area: inversion beyond the gate edge supplies carriers through a distributed path and can spread the time constants. That effect depends on layout and has not been sized here.

The field-independent lifetime is a further limit on the predicted frequency. At the intrinsic-plane field of 0.097 MV/cm, carriers can tunnel part of the way between a trap and a band, which speeds up generation. One estimate of this trap-assisted tunnelling multiplies G_gr by 1 + ∫exp(t − at^(3/2))dt, where t is the tunnelling depth below the band edge in units of k_BT and a = (4/3)[2m(k_BT)³]^(1/2)/(qħE_i). For tunnelling masses m from 0.5 down to 0.1 electron masses the factor is about 1.6 to 2.4, which moves the circuit peak from 60 Hz to roughly 90–130 Hz. The common closed-form approximation to this integral gives larger factors, 1.8 to 2.8, or 100–150 Hz. The peak height and the equality do not depend on G and are unaffected.

Several other corrections alter the elements more than the equality. The surface electron density, 8.1×10¹⁸ cm⁻³, gives a first degeneracy correction of 6.6% to the Boltzmann density at fixed potential and quasi-Fermi level; at fixed oxide field the density changes by only about 3%. C_I falls by about the same 3%, which lowers h by about 0.2%. A quantum estimate for the lowest subband alone places the inversion charge 1.9 nm from the interface, equivalent to 3.1% of the oxide thickness. Treated as wholly additional to the classical layer, it would lower h by about 4%; part of this is already contained in C_I. In a triangular well at 400 K the lowest subband holds only about 40% of the electrons. The thermal average over both valley ladders lies near 2.8 nm, against 1.4 nm for classical carriers in the same well, and this excess would lower h by about 3%. A free-electron estimate of screening in TiN lowers C_ox by 1.2%, and so h by about 1.6%. These capacitances are taken as independent of frequency. With boron doping, some 3–5% of the acceptors in the neutral bulk are not ionized at 400 K; this raises G_d by the same fraction and G by less than 1%.

Interface traps of density 10¹¹ cm⁻² eV⁻¹ would add a capacitance equal to 0.4% of C_I if they followed the inversion layer. For bulk traps of density N_t, the occupancy relaxes at the intrinsic plane in N_tτ_g/(4n_i), since the capture coefficient is 1/(N_tτ_g) and n+p+2n_i = 4n_i. For N_t = 10¹⁴ cm⁻³, this time multiplied by ω_m is 1.8×10⁻⁴, which supports the assumption of steady occupancy. The product ω_mτ_g is 3.7×10⁻⁵, so the diffusion conductance is also nearly constant.

The oxide field is well below a rough breakdown field of 10 MV/cm. For an ideal barrier of 3.1 eV and a tunnelling mass of 0.4 electron masses, the semiclassical tunnelling exponent has magnitude 186. Direct tunnelling is therefore negligible in this example, but the estimate does not exclude leakage through defects. In a much thinner oxide, leakage must be assessed anew before the equality is used as a diagnostic. The numerical output gives the remaining digits.

Values computed for the example and the checks

```
Temperature: 400 K
Oxide thickness: 20 nm
Oxide field: 1 MV/cm
Acceptor density: 1e+17 cm^-3
Intrinsic density, rough: 5e+12 cm^-3
Carrier lifetime: 0.1 us
Electron mobility, rough: 450 cm2/Vs
Hole mobility, rough: 200 cm2/Vs
Relative permittivity of silicon: 11.7
Relative permittivity of oxide: 3.9
Surface potential: 0.83421 V
Gate voltage above flat band: 2.8342 V
Oxide capacitance: 172.66 nF/cm2
Depletion capacitance: 101.87 nF/cm2
Inversion capacitance: 3840 nF/cm2
Field at intrinsic plane: 0.097432 MV/cm
Generation conductance: 82.221 uS/cm2
Diffusion conductance: 14.472 uS/cm2
Strong-inversion-limit peak height: 54.295 nF/cm2
Strong-inversion-limit peak frequency: 56.058 Hz
Finite-c_i circuit peak height: 50.672 nF/cm2
Finite-c_i circuit peak frequency: 60.065 Hz
Transport G/omega peak height: 49.864 nF/cm2
Transport -dC/dln(omega) peak height: 49.857 nF/cm2
Transport G/omega peak frequency: 58.387 Hz
Transport -dC/dln(omega) peak frequency: 58.388 Hz
Transport G/omega peak angular frequency: 366.86 rad/s
Transport low-frequency capacitance: 165.41 nF/cm2
Transport high-frequency capacitance: 65.685 nF/cm2
Transport half capacitance step: 49.864 nF/cm2
G/omega fraction at (2+sqrt3) times peak frequency: 0.50001
Slope fraction at (1+sqrt2) times peak frequency: 0.50011
Gaussian standard deviation of ln tau: 1
Peak-height ratio G/omega to slope for this spread: 1.2238
Area ratio G/omega to slope for this spread: 1.5708
Surface electron density: 8.1011e+18 cm^-3
First degeneracy correction: 6.6051 %
Quantum charge centroid estimate: 1.8559 nm
Centroid thickness as share of oxide: 3.0932 %
Tunnelling exponent magnitude: 185.96
TiN screening length, free-electron estimate: 0.060387 nm
TiN screening reduction of c_ox: 1.1776 %
Capacitance of 1e11 cm^-2 eV^-1 traps over c_i: 0.41723 %
Bulk-trap delay times omega, 1e14 cm^-3 traps: 0.00018343
Omega times carrier lifetime at peak: 3.6686e-05
Peak-height mismatch from 1 ohm cm2: 0.0030897 %
Leakage raising G/omega peak by 1%: 0.19124 uS/cm2
Rough peak frequency at 300 K, n_i=1e10 cm^-3: 0.084519 Hz
```
